# The drift-ambipolar electric field in a capacitive discharge: test program

```python
"""Drift-ambipolar electric field of electrons in a capacitive discharge.

Result under test (one dimension, electron charge -e, J = -e n u):
  E = m nu J/(n e^2) - (T/e) d(ln n)/dx - (1/e) dT/dx
      - (m/e) (du/dt + u du/dx)
n density, u mean velocity, T axial temperature (energy), nu constant
momentum-transfer frequency. First term: drift field; second: ambipolar.
Kinetic tests use m = e = 1; the worked example uses SI internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import gamma


def kinetic_run(nu, omega, drive, static, t_end, dt):
    """Solve the kinetic equation in an imposed field; compare field terms."""
    length, nx, nv, vmax = 20.0, 64, 256, 14.0
    dx, dv = length / nx, 2 * vmax / nv
    x = np.arange(nx) * dx
    v = (np.arange(nv) + 0.5) * dv - vmax
    k0 = 2 * np.pi / length
    kx = 2 * np.pi * np.fft.rfftfreq(nx, dx)
    kv = 2 * np.pi * np.fft.rfftfreq(nv, dv)

    def imposed(t):
        return static * np.sin(k0 * x) + drive * np.sin(omega * t)

    def ddx(y):
        return np.fft.irfft(1j * kx * np.fft.rfft(y), nx)

    def half_collision(g):
        even = 0.5 * (g + g[:, ::-1])
        return even + (g - even) * np.exp(-nu * dt / 2)

    stream = np.exp(-1j * np.outer(kx, v) * dt / 2)

    def half_stream(g):
        return np.fft.irfft(np.fft.rfft(g, axis=0) * stream, nx, axis=0)

    f = np.outer(np.exp(static / k0 * np.cos(k0 * x)),
                 np.exp(-v**2 / 2) / np.sqrt(2 * np.pi))
    steps = int(round(t_end / dt))
    moments = []
    for i in range(steps + 1):
        moments.append([f.sum(1) * dv, f @ v * dv, f @ v**2 * dv])
        f = half_stream(half_collision(f))
        kick = np.exp(1j * np.outer(imposed((i + 0.5) * dt), kv) * dt)
        f = np.fft.irfft(np.fft.rfft(f, axis=1) * kick, nv, axis=1)
        f = half_collision(half_stream(f))
    moments = np.array(moments)
    dens = moments[:, 0]
    vel = moments[:, 1] / dens
    energy = 0.5 * moments[:, 2].sum(1) * dx
    names = ["drift", "ambipolar", "T-gradient", "inertia"]
    errors = {name: 0.0 for name in ["none"] + names + ["two-term"]}
    power_error = 0.0
    for i in [steps // 3, 2 * steps // 3, steps - 1]:
        n, u = dens[i], vel[i]
        temp = moments[i, 2] / n - u**2
        dudt = (vel[i + 1] - vel[i - 1]) / (2 * dt)
        terms = {"drift": -nu * u, "ambipolar": -temp * ddx(n) / n,
                 "T-gradient": -ddx(temp), "inertia": -dudt - u * ddx(u)}
        target = imposed(i * dt)
        scale = np.max(np.abs(target))
        total = sum(terms.values())
        trial = {"none": total,
                 "two-term": terms["drift"] + terms["ambipolar"]}
        trial.update({name: total - terms[name] for name in names})
        for name, field in trial.items():
            err = np.max(np.abs(field - target)) / scale
            errors[name] = max(errors[name], err)
        gain = (energy[i + 1] - energy[i - 1]) / (2 * dt)
        work = -np.sum(n * u * total) * dx
        size = np.sum(np.abs(n * u * total)) * dx
        power_error = max(power_error, abs(gain - work) / size)
    return errors, power_error


# Kinetic test with all terms active, then a strongly collisional one.
# Errors are taken at three times only. In the collisional run the drive is
# strong at all three. Before the first of them the two-term error reaches
# about 9%; near the drive's later zeros, after t_end, it is far larger.
general, power_err = kinetic_run(1.0, 0.6, 0.5, 0.3, 6.0, 0.01)
assert general["none"] < 2e-3
for omitted in ["drift", "ambipolar", "T-gradient", "inertia"]:
    assert general[omitted] > 10 * general["none"]
assert power_err < 5e-3
collisional, _ = kinetic_run(10.0, 0.4, 1.0, 0.3, 4.0, 0.005)
assert collisional["none"] < 2e-3
assert collisional["two-term"] < 0.1
assert collisional["drift"] > 0.15 and collisional["ambipolar"] > 0.15

# Particles in a uniform field: acceleration 1, nu 1, isotropic scattering.
# Anisotropy: axial pressure minus the mean of the three, per particle.
rng = np.random.default_rng(7)
count, dt_mc = 200000, 0.02
vx, perp2 = np.zeros(count), np.zeros(count)
drifts, anisotropies = [], []
for step in range(500):
    vx += dt_mc / 2
    hit = np.flatnonzero(rng.random(count) < 1 - np.exp(-dt_mc))
    speed2 = vx[hit]**2 + perp2[hit]
    vx[hit] = np.sqrt(speed2) * (2 * rng.random(hit.size) - 1)
    perp2[hit] = speed2 - vx[hit]**2
    vx += dt_mc / 2
    if step >= 400:
        drifts.append(vx.mean())
        anisotropies.append(2 / 3 * (vx.var() - perp2.mean() / 2))
mc_drift, mc_aniso = np.mean(drifts), np.mean(anisotropies)
# Tolerances are several statistical standard errors plus the step error.
assert abs(mc_drift - 1) < 0.05
assert abs(mc_aniso - 2 / 3) < 0.1


def transport(f0, slope, q):
    """D, mobility and T for isotropic f0, with nu = v**q and m = e = 1."""
    def integral(g):
        return quad(g, 0, 14, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    norm = integral(lambda s: s**2 * f0(s))
    diff = integral(lambda s: s**(4 - q) * f0(s)) / (3 * norm)
    mob = -integral(lambda s: s**(3 - q) * slope(s)) / (3 * norm)
    temp = integral(lambda s: s**4 * f0(s)) / (3 * norm)
    return diff, mob, temp


def maxwell(temp, q):
    return transport(lambda s: np.exp(-s**2 / (2 * temp)),
                     lambda s: -s / temp * np.exp(-s**2 / (2 * temp)), q)


def druyvesteyn(q):
    return transport(lambda s: np.exp(-s**4),
                     lambda s: -4 * s**3 * np.exp(-s**4), q)


d_m, mu_m, t_m = maxwell(1.3, 1)
assert abs(d_m / mu_m / t_m - 1) < 1e-7
d_c, mu_c, t_c = druyvesteyn(0)
assert abs(d_c / mu_c / t_c - 1) < 1e-7
d_d, mu_d, t_d = druyvesteyn(1)
druy_ratio = d_d / mu_d / t_d
druy_closed = 3 * gamma(0.75) / (2 * np.sqrt(np.pi) * gamma(1.25))
assert abs(druy_ratio - druy_closed) < 1e-7
thermal_coeff = {}
for q in (0, 1):
    slope_d = (maxwell(1.001, q)[0] - maxwell(0.999, q)[0]) / 0.002
    thermal_coeff[q] = slope_d / maxwell(1.0, q)[1]
    assert abs(thermal_coeff[q] - (1 - q / 2)) < 1e-5

# Worked example: rough values for a capacitive etch reactor.
e, m, eps0 = const.e, const.m_e, const.epsilon_0
pressure_torr, gas_temp, rate_cm3 = 0.5, 350.0, 1e-7
freq, j0, n_bulk, n_hump, width = 13.56e6, 20.0, 5e14, 1e15, 2e-3
t_mean, t_slope, t_mod, mod_length = 3.0, -50.0, 0.5, 10e-3
lag, half_span, ion_threshold = np.radians(30), 6e-3, 15.0
omega = 2 * np.pi * freq
n_gas = pressure_torr * const.torr / (const.k * gas_temp)
nu = n_gas * rate_cm3 * 1e-6
s = np.linspace(-half_span, half_span, 4801)
hump = n_hump * np.exp(-s**2 / (2 * width**2))
n = n_bulk + hump
dlnn = -s / width**2 * hump / n
phase = 2 * np.pi * np.arange(64)[:, None] / 64
wave, heat_wave = np.cos(phase), np.cos(phase - lag)
temp = t_mean + t_slope * s + t_mod * (1 - s / mod_length) * heat_wave
dtemp = t_slope - t_mod / mod_length * heat_wave
current = -j0 * wave
e_drift = m * nu * current / (n * e**2)
e_amb = -temp * dlnn
e_therm = -dtemp + 0 * s
e_sum = e_drift + e_amb + e_therm
# Independent field: numerical gradient of the pressure plus friction.
u = -current / (e * n)
e_direct = -np.gradient(n * temp, s, axis=1, edge_order=2) / n - m * nu * u / e
assert np.max(np.abs(e_direct - e_sum)) < 1e-4 * np.max(np.abs(e_sum))

p_ohm = (current * e_drift).mean(0)
p_amb = (current * e_amb).mean(0)
p_therm = (current * e_therm).mean(0)
closed = 0.5 * j0 * t_mod * (1 - s / mod_length) * np.cos(lag) * dlnn
assert np.max(np.abs(p_amb - closed)) < 1e-8 * np.max(p_ohm)
assert np.max(np.abs((current * e_direct).mean(0)
                     - p_ohm - p_amb - p_therm)) < 1e-4 * np.max(p_ohm)
net_ohm, net_amb, net_therm = [trapezoid(p, s) for p in
                               (p_ohm, p_amb, p_therm)]
by_parts = -trapezoid((j0 * wave * dtemp).mean(0) * np.log(n / n[-1]), s)
assert abs(net_amb - by_parts) < 1e-5 * abs(net_amb)
uniform_temp = t_mean + t_mod * heat_wave
net_uniform = trapezoid((j0 * wave * uniform_temp * dlnn).mean(0), s)
assert abs(net_uniform) < 1e-8 * abs(net_amb)

left = int(np.argmax(dlnn))
right = s.size - 1 - left
assert e_drift[0, left] < 0 and e_amb[0, left] < 0
assert e_drift[32, left] > 0 and e_amb[32, left] < 0
half_difference = 0.5 * (e_sum[0, left] - e_sum[32, left])
u_left, u_bulk = j0 / (e * n[left]), j0 / (e * n_bulk)
bulk_field = m * nu * j0 / (n_bulk * e**2)
heat_per_electron = 0.5 * j0 * bulk_field / (n_bulk * e)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("KINETIC TESTS: largest relative field error at three sampled times")
for key in ["none", "drift", "ambipolar", "T-gradient", "inertia"]:
    show(f"general run, omitted {key}", general[key], digits=2)
show("general run, power balance error", power_err, digits=2)
show("collisional run, drift+ambipolar only, strong drive", collisional["two-term"],
     digits=2)
show("particle drift / (acceleration/nu)", mc_drift)
show("particle anisotropy / (m u^2), theory 2/3", mc_aniso)
show("Druyvesteyn, nu~v: (e D/mu)/T", druy_ratio)
show("Maxwellian, nu~v: T-gradient coefficient", thermal_coeff[1])
print("EXAMPLE INPUTS (rough model values)")
print(f"gas: {pressure_torr} Torr, {gas_temp:.0f} K, k_m {rate_cm3:.1e} cm3/s")
print(f"drive: {freq/1e6:.2f} MHz, electron current {j0/10:.1f} mA/cm2")
print(f"density: bulk {n_bulk/1e6:.1e}, excess {n_hump/1e6:.1e} cm^-3")
print(f"hump width {width*1e3:.1f} mm, half span {half_span*1e3:.1f} mm")
print(f"T: mean {t_mean} eV, slope {t_slope/1e3} eV/mm")
print(f"T modulation {t_mod} eV, lag {np.degrees(lag):.0f} deg, "
      f"length {mod_length*1e3:.0f} mm")
print("EXAMPLE RESULTS")
show("gas density", n_gas / 1e6, "cm^-3")
show("collision frequency nu", nu, "s^-1")
show("angular drive frequency", omega, "s^-1")
show("electron mobility", e / (m * nu) * 1e4, "cm2/Vs")
show("bulk drift field amplitude", bulk_field / 100, "V/cm")
show("bulk reduced field", bulk_field / n_gas * 1e21, "Td")
show("flank distance from maximum", abs(s[left]) * 1e3, "mm")
show("flank density", n[left] / 1e6, "cm^-3")
show("flank |d ln n/dx|", dlnn[left] / 1e3, "mm^-1")
print("fields in V/cm: drift, ambipolar, T-gradient, sum")
for name, col in [("bulk flank", left), ("sheath flank", right)]:
    for row, when in [(0, "phase 0"), (32, "phase 180")]:
        vals = [a[row, col] / 100 for a in (e_drift, e_amb, e_therm, e_sum)]
        print(f"{name}, {when}, T={temp[row, col]:.3f} eV: "
              + ", ".join(f"{val:.2f}" for val in vals))
show("bulk flank half-difference of sum", half_difference / 100, "V/cm")
print("mean power in mW/cm3: ohmic, ambipolar, T-gradient")
for name, col in [("bulk flank", left), ("sheath flank", right)]:
    print(f"{name}: {p_ohm[col]/1e3:.3f}, {p_amb[col]/1e3:.3f}, "
          f"{p_therm[col]/1e3:.3f}")
print("integrated mean power in mW/cm2: ohmic, ambipolar, T-gradient")
print(f"whole span: {net_ohm/10:.3f}, {net_amb/10:.3f}, {net_therm/10:.3f}")
print("NEGLECTED EFFECTS")
show("flank time-inertia field", m * omega * u_left / e / 100, "V/cm", 3)
show("flank convective field", m * u_left**2 * dlnn[left] / e / 100,
     "V/cm", 3)
show("bulk displacement/electron current", eps0 * omega * bulk_field / j0,
     digits=3)
swing = eps0 * abs(e_drift[0, left]) * dlnn[left] / (e * n[left])
show("flank density swing from drift field / n", swing, digits=3)
show("bulk anisotropy 2mu^2/(3T)", 2 * m * u_bulk**2 / (3 * e * t_mean),
     digits=3)
show("flank anisotropy 2mu^2/(3T), du/dx omitted", 2 * m * u_left**2 / (3 * e * t_mean),
     digits=3)
show("mean free path", np.sqrt(8 * e * t_mean / (np.pi * m)) / nu * 1e3,
     "mm", 3)
show("bulk Debye length", np.sqrt(eps0 * t_mean / (e * n_bulk)) * 1e3,
     "mm", 3)
show("bulk heating rate/(1.5 T omega)",
     heat_per_electron / (1.5 * t_mean * omega), digits=3)
show(f"mean ionization drag/nu, bound at {ion_threshold:.0f} eV",
     heat_per_electron / (ion_threshold * nu), digits=2)
print("no test failed")
```

Running it gives:

```
KINETIC TESTS: largest relative field error at three sampled times
general run, omitted none: 1.3e-05
general run, omitted drift: 0.85
general run, omitted ambipolar: 1.1
general run, omitted T-gradient: 0.31
general run, omitted inertia: 0.55
general run, power balance error: 0.00013
collisional run, drift+ambipolar only, strong drive: 0.045
particle drift / (acceleration/nu): 1.005
particle anisotropy / (m u^2), theory 2/3: 0.6462
Druyvesteyn, nu~v: (e D/mu)/T: 1.144
Maxwellian, nu~v: T-gradient coefficient: 0.5
EXAMPLE INPUTS (rough model values)
gas: 0.5 Torr, 350 K, k_m 1.0e-07 cm3/s
drive: 13.56 MHz, electron current 2.0 mA/cm2
density: bulk 5.0e+08, excess 1.0e+09 cm^-3
hump width 2.0 mm, half span 6.0 mm
T: mean 3.0 eV, slope -0.05 eV/mm
T modulation 0.5 eV, lag 30 deg, length 10 mm
EXAMPLE RESULTS
gas density: 1.379e+16 cm^-3
collision frequency nu: 1.379e+09 s^-1
angular drive frequency: 8.52e+07 s^-1
electron mobility: 1.275e+06 cm2/Vs
bulk drift field amplitude: 19.58 V/cm
bulk reduced field: 141.9 Td
flank distance from maximum: 2.69 mm
flank density: 9.047e+08 cm^-3
flank |d ln n/dx|: 0.3008 mm^-1
fields in V/cm: drift, ambipolar, T-gradient, sum
bulk flank, phase 0, T=3.684 eV: -10.82, -11.08, 0.93, -20.97
bulk flank, phase 180, T=2.585 eV: 10.82, -7.78, 0.07, 3.11
sheath flank, phase 0, T=3.182 eV: -10.82, 9.57, 0.93, -0.32
sheath flank, phase 180, T=2.549 eV: 10.82, 7.67, 0.07, 18.56
bulk flank half-difference of sum: -12.04 V/cm
mean power in mW/cm3: ohmic, ambipolar, T-gradient
bulk flank: 10.822, 1.653, -0.433
sheath flank: 10.822, -0.952, -0.433
integrated mean power in mW/cm2: ohmic, ambipolar, T-gradient
whole span: 14.801, 0.266, -0.520
NEGLECTED EFFECTS
flank time-inertia field: 0.668 V/cm
flank convective field: 0.326 V/cm
bulk displacement/electron current: 0.0739
flank density swing from drift field / n: 0.0199
bulk anisotropy 2mu^2/(3T): 0.0788
flank anisotropy 2mu^2/(3T), du/dx omitted: 0.0241
mean free path: 0.84 mm
bulk Debye length: 0.576 mm
bulk heating rate/(1.5 T omega): 0.638
mean ionization drag/nu, bound at 15 eV: 0.012
no test failed
```
